# Appendix: Normal modes of a finite chain with fixed or free ends

## A.1 Model, conventions and result

Consider a layered semiconductor film, such as a two-dimensional channel a few layers thick, made of $N\ge 2$ identical layers. Each layer moves as a rigid sheet along the film normal. Let $u_j$ be the displacement of layer $j=1,\dots,N$ from its equilibrium position, $\mu$ the mass per area of a layer, and $K$ the stiffness per area of the coupling between adjacent layers. The forces are harmonic and act between adjacent layers. An interior layer then obeys

$$\mu\ddot u_j=K(u_{j+1}-u_j)-K(u_j-u_{j-1}).$$

Two kinds of end are considered.

- **Free end:** the outermost layer has no neighbour on its outer side, so the corresponding force is absent.
- **Fixed end:** the outermost layer is coupled to an immovable wall by the same stiffness $K$. The wall is assigned the site $0$ or $N+1$, and its displacement is zero.

A free-standing film has two free ends, a film on a rigid substrate has one fixed and one free end, and a film enclosed between rigid walls has two fixed ends. In the mixed case the fixed end is on the left, next to layer 1.

For motion at a single angular frequency $\omega$, define

$$\lambda=\frac{\mu\omega^2}{K},\qquad \omega_m=2\sqrt{\frac{K}{\mu}},\qquad\text{so that}\qquad \omega^2=\frac{\omega_m^2\lambda}{4}.$$

The equations of motion become the eigenvalue problem $Du=\lambda u$. The real symmetric matrix $D$ has $-1$ next to the diagonal and the diagonal entries

$$(2-a,\;2,\;\dots,\;2,\;2-b).$$

Here $a$ refers to the left end and $b$ to the right end; the value is 0 for a fixed end and 1 for a free end.

The result to be derived is $\omega_n=\omega_m\sin(q_n/2)$, with the following phases $q_n$ per layer and unnormalised displacements.

| Ends | $q_n$ | Range of $n$ | $u_j$ |
|---|---|---|---|
| fixed–fixed | $n\pi/(N+1)$ | $1,\dots,N$ | $\sin(q_nj)$ |
| free–free | $n\pi/N$ | $0,\dots,N-1$ | $\cos\!\left(q_n(j-\tfrac12)\right)$ |
| fixed–free | $(2n-1)\pi/(2N+1)$ | $1,\dots,N$ | $\sin(q_nj)$ |

All phases lie in $0\le q<\pi$, where $\sin(q/2)$ increases with $q$. Within each case the frequencies are therefore distinct and ascend with $n$.

## A.2 First derivation: the secular determinant

### The determinant for arbitrary corner entries

Write $\lambda=2-2x$. The matrix $D-\lambda$ then has the diagonal $(2x-a,2x,\dots,2x,2x-b)$ and $-1$ next to it. Its determinant $P_{ab}(x)$ must vanish.

Let $U_k(x)$ be the determinant of the $k\times k$ matrix with $2x$ on the whole diagonal and $-1$ next to it. Expansion along the last row gives

$$U_k=2x\,U_{k-1}-U_{k-2},\qquad U_0=1,\quad U_1=2x.$$

The convention $U_{-1}=0$ extends the recursion to $k=1$. Put $x=\cos\theta$ with $0<\theta<\pi$. The identity

$$\sin((k+1)\theta)+\sin((k-1)\theta)=2\cos\theta\,\sin(k\theta)$$

shows that

$$U_k=\frac{\sin((k+1)\theta)}{\sin\theta}$$

satisfies the recursion. It also has the required values at $k=0$ and $k=1$, so it is the solution.

A determinant is linear in each of its entries. Lowering the first diagonal entry by $a$ subtracts $a$ times the determinant without the first row and column. The same holds for $b$ at the other end. Hence

$$P_{ab}=U_N-(a+b)\,U_{N-1}+ab\,U_{N-2}.$$

This is a polynomial of degree $N$ in $x$ with leading coefficient $2^N$. Once $N$ distinct zeros have been found, there are no others.

### Frequencies

**Fixed–fixed**, $a=b=0$. Here

$$P_{00}=\frac{\sin((N+1)\theta)}{\sin\theta}.$$

The zeros in $0<\theta<\pi$ are $\theta=n\pi/(N+1)$ with $n=1,\dots,N$. These are $N$ distinct values of $x$, so the list is complete.

**Fixed–free**, $a=0$, $b=1$. The difference of the two sines is a product:

$$P_{01}=\frac{\sin((N+1)\theta)-\sin(N\theta)}{\sin\theta}
=\frac{2\cos((N+\frac12)\theta)\sin\frac\theta2}{2\sin\frac\theta2\cos\frac\theta2}
=\frac{\cos((N+\frac12)\theta)}{\cos\frac\theta2}.$$

The denominator does not vanish in the interval. The numerator vanishes for $(N+\frac12)\theta=(n-\frac12)\pi$, that is, $\theta=(2n-1)\pi/(2N+1)$. The condition $\theta<\pi$ restricts $n$ to $1,\dots,N$. Again there are $N$ distinct zeros.

**Free–free**, $a=b=1$. The recursion gives $U_N+U_{N-2}=2xU_{N-1}$, so

$$P_{11}=(2x-2)\,U_{N-1}=-4\sin^2\!\frac\theta2\;\frac{\sin(N\theta)}{\sin\theta}.$$

The polynomial factor $2x-2$ has the zero $x=1$, which corresponds to $\theta=0$. The factor $U_{N-1}$ has the $N-1$ zeros $\theta=n\pi/N$ with $n=1,\dots,N-1$. Together these are the $N$ values $\theta=n\pi/N$ with $n=0,\dots,N-1$.

In all three cases

$$\lambda=2-2\cos\theta=4\sin^2\!\frac\theta2,\qquad \omega=\omega_m\sin\frac\theta2,$$

where the nonnegative root is taken for $\omega$. Identifying $\theta$ with $q_n$ gives the frequencies of the table.

### Displacements

The first row of $(D-\lambda)u=0$ reads $u_2=(2x-a)u_1$. The interior rows read $u_{j+1}=2xu_j-u_{j-1}$. Both are solved by

$$u_j=u_1\left(U_{j-1}-a\,U_{j-2}\right),$$

because this expression obeys the recursion and gives the correct $u_1$ and $u_2$. Inserting it into the left side of the last row gives

$$(2x-b)u_N-u_{N-1}=u_1P_{ab}=0,$$

so the last row holds at each zero of the determinant.

For a fixed left end, $a=0$ gives $u_j\propto\sin(j\theta)$. For a free left end, $a=1$ and the product formula used for $P_{01}$, with $N$ replaced by $j-1$, give

$$u_j=u_1\frac{\cos((j-\frac12)\theta)}{\cos\frac\theta2}.$$

At $\theta=0$ this becomes $u_j=u_1$, a rigid displacement of the whole film. These are the displacements of the table, and the first derivation is complete.

## A.3 Second derivation: mirror symmetry of a ring

### Modes of the ring

Take a closed ring of $M$ identical masses with identical couplings. Let $w_s$ be the displacement at site $s$, with $w_{s+M}=w_s$. In the units of A.1 the ring obeys

$$\lambda w_s=2w_s-w_{s+1}-w_{s-1}.$$

The wave $w_s=e^{iqs}$ fits on the ring if $q=2\pi k/M$ with integer $k$. Substitution gives

$$\lambda=2-e^{iq}-e^{-iq}=4\sin^2\!\frac q2.$$

There are $M$ waves with different $k$ modulo $M$. Their scalar products vanish, since each is a geometric sum over a complete set of roots of unity. They therefore form a basis of all ring displacements. The waves $q$ and $-q$ have the same $\lambda$, so their combinations are also modes. A finite chain will now be identified with the ring displacements of one mirror parity.

### Two fixed ends

Choose $M=2(N+1)$ and consider displacements that are odd under $s\to-s$:

$$w_{-s}=-w_s.$$

Oddness gives $w_0=0$. Sites $N+1$ and $-(N+1)$ are the same site of the ring, so $w_{N+1}=0$ as well. Sites $1,\dots,N$ thus obey the equations of a chain between two walls.

Conversely, let $u_1,\dots,u_N$ be a mode of the chain. Extend it by $w_s=u_s$, $w_{-s}=-u_s$ and $w_0=w_{N+1}=0$. The ring equation holds on sites $1,\dots,N$ by assumption and on their mirror images by symmetry. At sites $0$ and $N+1$ the two neighbours have opposite displacements, so both sides of the equation vanish. The chain modes are therefore the odd ring modes.

The odd part of $e^{iqs}$ is $i\sin(qs)$. Since the waves form a basis, their odd parts span all odd displacements. The values $k$ and $-k$ give the same function up to sign, while $k=0$ and $k=N+1$ give zero. What remains is

$$w_s=\sin(qs),\qquad q=\frac{k\pi}{N+1},\qquad k=1,\dots,N.$$

An odd displacement is fixed by the $N$ numbers $w_1,\dots,w_N$. The $N$ functions span this $N$-dimensional space and hence form a basis of it. No chain mode is missing.

### Two free ends

Choose $M=2N$ and consider displacements that are even under the reflection $s\to1-s$, whose mirror lies midway between two sites:

$$w_{1-s}=w_s.$$

This gives $w_0=w_1$. Because site $N+1$ is the same as site $1-N$, it also gives $w_{N+1}=w_N$. The couplings across the two mirror positions are unstretched and exert no force. Sites $1,\dots,N$ thus obey the equations of a chain with free ends; for example, the first one becomes $\lambda w_1=w_1-w_2$. Conversely, the even extension of a free-chain mode satisfies the ring equation at every site.

The even part of $e^{iqs}$ is

$$\tfrac12\left(e^{iqs}+e^{iq(1-s)}\right)=e^{iq/2}\cos\!\left(q(s-\tfrac12)\right).$$

The values $k$ and $-k$ give the same cosine, and $k=N$, for which $q=\pi$, gives zero. The remaining functions have

$$q=\frac{k\pi}{N},\qquad k=0,\dots,N-1.$$

They are $N$ functions spanning the $N$-dimensional space of even displacements, so they are all the modes.

### One fixed and one free end

Take a chain of $2N$ layers between two walls. The fixed–fixed result of this section gives its modes as

$$u_j=\sin\frac{k\pi j}{2N+1},\qquad k=1,\dots,2N.$$

Reflection about the centre takes $j$ to $2N+1-j$, and

$$\sin\frac{k\pi(2N+1-j)}{2N+1}=(-1)^{k+1}\sin\frac{k\pi j}{2N+1}.$$

The modes with odd $k$ are even under this reflection. For them $u_{N+1}=u_N$, so the central coupling is unstretched. The left half then moves as a chain of $N$ layers with a wall on the left and a free end on the right. Conversely, every mode of this shorter chain becomes an even mode of the longer one when its mirror image is attached.

Writing $k=2n-1$ with $n=1,\dots,N$ gives

$$q_n=\frac{(2n-1)\pi}{2N+1},\qquad u_j=\sin(q_nj).$$

The even displacements of the long chain form a space of dimension $N$, and $N$ modes have been found. With $\omega=\omega_m\sin(q/2)$ from the ring, the second derivation is complete.

### Normalisation

The ring also supplies the norms. For $0<q<\pi$, the squares of $\sin(qs)$ and of $\cos(q(s-\frac12))$ each sum to $M/2$ over the ring, because the term of phase $2qs$ sums to zero. The chain carries half of this sum:

$$\sum_{j=1}^{N}u_j^2=\frac{N+1}{2}\ \text{(fixed–fixed)},\qquad \frac N2\ \text{(free–free, }n\ge1).$$

For the free–free mode $n=0$ the sum is $N$. The fixed–free chain carries half the sum of the fixed–fixed chain of $2N$ layers, which gives $(2N+1)/4$.

## A.4 What each route assumes

**Common premises.** Both routes start from rigid layers of equal mass, harmonic forces between adjacent layers, equal stiffness $K$ throughout, and ends that are either free or coupled to an immovable wall by the same $K$.

**The determinant route** uses the tridiagonal form of $D$ and the uniformity of its interior. It uses neither waves nor a symmetry of the chain. Completeness follows from the degree of a polynomial.

The formula for $P_{ab}$ did not use the values 0 and 1 of $a$ and $b$. If the left wall is coupled by a different stiffness $K'$, the first diagonal entry is $1+K'/K$, so $a=1-K'/K$. The condition $P_{ab}=0$ and the expression for $u_j$ in terms of $U_k$ remain valid. The factorisations that gave the listed phases used the special values of $a$ and $b$.

**The ring route** uses translation symmetry of the ring and a mirror that reproduces the end condition. It uses neither a determinant nor a recursion from layer to layer. Completeness follows from that of the waves on the ring.

For a fixed end, the mirror of A.3 stands at the wall site. With $K'\ne K$ at the wall, the ring obtained by this reflection contains unequal couplings, and a shift by one site is no longer a symmetry. The step to the waves $e^{iqs}$ then fails for that ring.

The range of the forces enters this route through the mirror. Suppose that $N\ge3$ and that second neighbours are coupled by a stiffness $K_2$. The waves still diagonalise the ring. At a free end, however, the even ring displacement exerts on layer 1 the additional force $K_2(w_{-1}-w_1)=K_2(u_2-u_1)$ per area. A film cut off at layer 1 has no such force, so the identification with the ring is lost.

## A.5 Evaluation for a five-layer film

For a model film take an assumed mass per area $\mu=$ 3 × 10⁻⁶ kg m$^{-2}$ and an assumed stiffness per area $K=$ 9 × 10¹⁹ kg m$^{-2}$ s$^{-2}$. Then $\omega_m=$ 1.10 × 10¹³ s$^{-1}$. Expressed as a wavenumber $\tilde\nu=\omega/(2\pi c)$, with $c$ the speed of light, this is 58.2 cm$^{-1}$. The table lists $\tilde\nu$ in cm$^{-1}$ for $N=5$ in ascending order.

| Order | free–free | fixed–free | fixed–fixed |
|---|---|---|---|
| 1 | 0 | 8.3 | 15.1 |
| 2 | 18.0 | 24.2 | 29.1 |
| 3 | 34.2 | 38.1 | 41.1 |
| 4 | 47.0 | 48.9 | 50.4 |
| 5 | 55.3 | 55.8 | 56.2 |

The zero in the free–free column is the uniform translation. The next mode, $n=1$, is the accordion motion of the film. Its displacements satisfy $u_{N+1-j}=-u_j$, so the two halves move in opposite directions and the middle layer of the five stays at rest.

Placing one face of the model film on a rigid substrate changes the lowest nonzero wavenumber from 18.0 to 8.3 cm$^{-1}$, a ratio of 0.461.

For thick films this ratio tends to one half. Let $d$ be the layer spacing, $L=Nd$ the thickness and $v=d\sqrt{K/\mu}$ the long-wave sound speed of the chain. At fixed $n$ and $N\to\infty$, the sine may be replaced by its argument, and

$$L\omega_n\to n\pi v\ \text{(free–free and fixed–fixed)},\qquad L\omega_n\to\left(n-\tfrac12\right)\pi v\ \text{(fixed–free)}.$$

The lowest vibration of the free film thus fits half a wavelength into the thickness, and that of the film on a rigid substrate fits a quarter.